# Comment on interface charge in lattice-matched AlInN on GaN

**The argument under review**

The manuscript considers an undoped AlInN layer grown on the metal face of relaxed GaN. Its argument has three steps.

1. At a suitable indium fraction the two in-plane lattice constants agree, so the layer is unstrained.
2. Piezoelectric polarisation is proportional to strain, so it vanishes.
3. With no polarisation there is no interface charge, and an electron gas can come only from donors. A gas found in an undoped structure is therefore put down to residual strain or impurities.

Steps 1 and 2 are sound, apart from a small field-induced term treated below. Step 3 replaces "no piezoelectric polarisation" by "no polarisation". Whether that replacement is allowed has to be settled by finding what fixes the interface charge, and then asking whether that charge can hold electrons.

**What fixes the interface charge**

Let $P$ be the polarisation component along [0001], which for this face points from the GaN up into the AlInN. Let $y$ be height in that direction. Bound charge density is $-dP/dy$. Integrating across the interface gives the bound charge per area

$$\sigma=-\int\frac{dP}{dy}\,dy=P_{\rm lower}-P_{\rm upper}=P_{\rm GaN}-P_{\rm AlInN}.$$

Strain does not appear. What counts is the difference of the total polarisations, whatever their origin.

The polarisation of a crystal depends on how its charges are grouped into dipoles, so one may ask whether this difference has a meaning. Take a stack of planes with charges $\pm q$ per area, repeat distance $c$ and spacing $s$ from each negative plane up to its positive partner. The dipole per volume is $P=qs/c$. Pairing each negative plane with the positive plane below it replaces $s$ by $s-c$, and so replaces $P$ by $P-q$. If $q$ is the same in both layers, the shift cancels in $\sigma$.

This was tested by summing the fields of all planes for a lower layer with $s/c=0.38/1.00$ and an upper layer with $s/c=0.40/0.96$. The jump of the mean field, times $\epsilon_0$, was $-0.037q$, the value of $P_{\rm lower}-P_{\rm upper}$ for either pairing.

Since $q$ is a charge per area, the cancellation needs equal in-plane cell areas. Lattice matching supplies this for the two relaxed crystals. It makes their spontaneous polarisations directly comparable; it does not make them equal.

**What lattice matching removes**

I use rough typical material values throughout. With indium fraction $x$ and linear interpolation between AlN and InN, in nm,

$$a(x)=0.311(1-x)+0.354x=0.311+0.043x.$$

Setting this equal to the GaN value 0.319 gives $x=0.008/0.043=0.186$.

For any other $x$, coherent growth imposes the in-plane strain $\varepsilon=(a_{\rm GaN}-a)/a$ along both in-plane directions. The top surface is free, so the normal stress vanishes. Without an electric field,

$$2C_{13}\varepsilon+C_{33}\varepsilon_{zz}=0
\quad\Rightarrow\quad
\varepsilon_{zz}=-\frac{2C_{13}}{C_{33}}\varepsilon .$$

The piezoelectric polarisation is then

$$P_{\rm pz}=2e_{31}\varepsilon+e_{33}\varepsilon_{zz}
=2\varepsilon\left(e_{31}-e_{33}\frac{C_{13}}{C_{33}}\right).$$

With $e_{31}=-0.6$ and $e_{33}=1.4$ C/m², $C_{13}=105$ and $C_{33}=345$ GPa, the bracket is $-0.6-1.4\times0.304=-1.03$ C/m². A numerical minimisation of the elastic energy over the normal strain, at in-plane strains of $-1.5\%$ and $+2\%$, gave the same polarisations as this formula. At $x=0.186$ both strains vanish, and $P_{\rm pz}=0$. The manuscript is right up to here.

**What lattice matching leaves**

Strain is measured from a material's own relaxed lattice. Zero strain therefore says that the layer has its relaxed structure, not that this structure lacks a dipole. Relaxed wurtzite has a polar axis: no symmetry operation of the crystal reverses [0001]. Symmetry thus permits a spontaneous polarisation $P_{\rm sp}$, and nothing in the lattice-matching condition makes it equal in two different compounds.

In µC/cm², take $P_{\rm sp}=-9.0$ for AlN, $-4.2$ for InN and $-3.4$ for GaN, with a bowing term $7.0\,x(1-x)$ for the alloy. Then

$$P_{\rm sp}=-9.0(0.814)-4.2(0.186)+7.0(0.186)(0.814)=-7.05,$$

and, since $P_{\rm pz}=0$,

$$\sigma=-3.4-(-7.05)=3.65\ \mu{\rm C/cm^2}.$$

Division by the elementary charge $e$ gives $\sigma/e=2.28\times10^{13}$ cm⁻². The charge is positive, so it attracts electrons. With the opposite crystal face upwards, $P$ keeps its sense relative to the crystal axis but reverses relative to the growth direction, and $\sigma$ changes sign.

Residual strain is a poor alternative source for a charge of this size. To obtain 3.65 µC/cm² from the piezoelectric term alone, one would need

$$\varepsilon=\frac{0.0365}{2\times1.03}\approx1.8\%$$

in tension. That corresponds to $a=0.319/1.018=0.3134$ nm, or an indium fraction near 0.06 instead of 0.19.

If an interface without polarisation charge is wanted, the condition is $P_{\rm sp}+P_{\rm pz}=P_{\rm GaN}$. With the same parameters it is met at $x=0.288$. There the layer is compressed by 1.36%, and

$$-6.18+2.78=-3.40\ \mu{\rm C/cm^2}.$$

The neutral interface thus belongs to a strained layer, and the unstrained layer has a charged interface. Whether a layer with this misfit can be grown to a useful thickness without relaxing is a separate question.

**From bound charge to electrons**

Bound charge is not a supply of electrons. The polarisation charges on all faces of a finite crystal add to zero, and some other source must fill the channel. In an undoped structure this can be donor-like surface states, which become positive as they give up electrons, or a metal contact. I represent the surface by a fixed barrier $\phi_B$, the height of the conduction-band edge above the Fermi level there. The deep GaN is taken as field-free.

Let $n$ be the number of electrons per area in the channel, $d$ the barrier thickness and $\epsilon_b$ its permittivity. Enclose the interface and the electron gas in a flat box whose upper face lies in the AlInN and whose lower face lies deep in the GaN. Flux leaves only through the upper face. If $F$ is the field in the AlInN, counted positive towards the surface, Gauss's law gives

$$\epsilon_bF=\sigma-en.$$

A field towards the surface pushes electrons towards the GaN, so the conduction-band edge falls by $eFd$ from the surface to the interface. It drops by a further $\Delta E_c$, the band offset, on entering the GaN. It must end a distance $w$ below the Fermi level, which is the zero of energy:

$$\phi_B-eFd-\Delta E_c=-w
\quad\Rightarrow\quad
eFd=\phi_B-\Delta E_c+w.$$

Inserting $F=(\sigma-en)/\epsilon_b$ and solving for the electron charge gives

$$en=\sigma-\frac{\epsilon_b}{ed}\left(\phi_B-\Delta E_c+w\right).\qquad(1)$$

The energy $w$ depends on $n$, because a denser gas needs a deeper well. Treat the gas as locally uniform and degenerate, with effective mass $m$. If $W(z)$ is the local height of the Fermi level above the GaN band edge at depth $z$ below the interface, the local Fermi wavenumber is $k=\sqrt{2mW}/\hbar$. Filling both spin states up to $k$ gives the volume density

$$N=\frac{k^3}{3\pi^2}=AW^{3/2},\qquad A=\frac{(2m)^{3/2}}{3\pi^2\hbar^3}.$$

Poisson's equation reads $W''=e^2AW^{3/2}/\epsilon_g$, with $\epsilon_g$ the GaN permittivity. Multiplying by $W'$ turns both sides into derivatives:

$$\frac{d}{dz}\left(\frac{W'^2}{2}\right)
=\frac{e^2A}{\epsilon_g}\frac{d}{dz}\left(\frac25W^{5/2}\right).$$

Deep in the GaN both $W$ and $W'$ vanish, so no integration constant remains. At the interface $W=w$. The GaN field there must account for the whole gas, so its size is $en/\epsilon_g$ and $|W'|=e^2n/\epsilon_g$. Substitution and multiplication by $\epsilon_g/e^2$ give

$$\frac{(en)^2}{2\epsilon_g}=\frac25Aw^{5/2}.\qquad(2)$$

The left side is the electrostatic pressure at the interface, and the right side is the pressure of a degenerate electron gas. Numerical integration of the Poisson equation, from $W=1$ meV up to 0.5 eV, reproduced relation (2) to within 0.01% in $w$.

**A 10 nm barrier**

Take $\phi_B=1.6$ eV, $\Delta E_c=0.8$ eV, relative permittivities 9.7 for AlInN and 10 for GaN, and $m=0.2$ free-electron masses. For $d=10$ nm,

$$\frac{\epsilon_b}{e^2d}=5.36\times10^{12}\ {\rm cm^{-2}\,eV^{-1}}.$$

Solving (1) and (2) together gives $w=0.46$ eV and

$$n=2.28\times10^{13}-5.36\times10^{12}(0.8+0.46)
\approx1.6\times10^{13}\ {\rm cm^{-2}}.$$

To confirm $w$ from (2), use $A=0.406$ nm⁻³ eV$^{-3/2}$, $e^2/\epsilon_g=1.81$ eV nm and $n=0.160$ nm⁻²:

$$w=\left(\frac{5e^2n^2}{4\epsilon_gA}\right)^{2/5}
=\left(\frac{5\times1.81\times0.0256}{4\times0.406}\right)^{2/5}
\approx0.46\ {\rm eV}.$$

The barrier field is $1.26$ V over 10 nm, or 1.26 MV/cm. About 70% of the bound charge is balanced by channel electrons; the rest sustains this field.

Equation (2) ignores the wave nature of the electrons. A self-consistent Schrödinger–Poisson calculation at 300 K, which also lets them enter the barrier (with the GaN mass; a barrier mass of 0.3 would raise the result by about 0.5%), gives $1.57\times10^{13}$ cm⁻². The simple result is 2% higher, relative to the quantum one. The quantum well energy is 0.52 eV, and putting it into (1) brings the density down to $1.57\times10^{13}$ cm⁻², so the larger $w$ accounts for the difference to this accuracy. Two subbands lie below the Fermi level, the second by only about 5 meV, which is less than the thermal energy. Nearly 5% of the electrons are inside the barrier; the 3.9% in the numerical output leaves out the grid cell at the interface.

**Thin and thick barriers**

The gas disappears from (1) when $n$ and $w$ both reach zero. For $\phi_B>\Delta E_c$ this defines the critical thickness

$$d_c=\frac{\epsilon_b(\phi_B-\Delta E_c)}{e\sigma}\approx1.9\ {\rm nm}.$$

Below $d_c$ the interface charge is still present, but the potential drop across the barrier is too small to bring the GaN band edge down to the Fermi level. An empty channel therefore does not prove an uncharged interface.

In the opposite limit, $d\to\infty$ at fixed $\phi_B$, the last term of (1) falls as $1/d$ and $n$ approaches $\sigma/e$ from below. Densities in units of $10^{13}$ cm⁻² are:

| $d$ (nm) | Equations (1), (2) | Quantum |
|---:|---:|---:|
| 3 | 0.52 | 0.45 |
| 5 | 1.06 | 1.01 |
| 10 | 1.60 | 1.57 |
| 20 | 1.92 | 1.91 |

At 3 nm the simple model is 14% above the quantum result, so it should not be used for fine detail close to threshold. At 1 nm it gives no electrons, and the quantum calculation gives about $4\times10^6$ cm⁻², a thermal remnant spread through the 40 nm of GaN included in the calculation.

**Controls for the cause**

The manuscript's step 3 predicts no gas in the unstrained, undoped structure. The quantum calculation contains neither misfit strain nor dopants, and it finds a dense gas. Two changes were then made at 10 nm, with $\phi_B$, $\Delta E_c$ and all other settings held fixed. Giving the AlInN the polarisation of GaN reduced the density to below 1 cm⁻² in the 40 nm of GaN included, which is no gas at all. Reversing the crystal face also removed it. Within this model the spontaneous polarisation difference is therefore what holds the electrons.

The reversed case needs care. With no mobile charge, the bands would rise by $e|\sigma|d/\epsilon_b\approx4.2$ eV across the barrier. The GaN conduction edge would then lie about 5 eV above the Fermi level, more than the 3.4 eV gap, so holes or other charges would have to appear. The calculation omits them. It shows the absence of electrons at this interface, not the full state of such a structure.

**A qualification to "piezoelectricity vanishes"**

The barrier is unstrained by misfit, but it carries a field. With its in-plane lattice held by the GaN, zero normal stress now requires $C_{33}\varepsilon_{zz}=e_{33}F$. Hence

$$\varepsilon_{zz}=\frac{1.4\times1.26\times10^8}{3.45\times10^{11}}\approx0.05\%,
\qquad
\delta P=e_{33}\varepsilon_{zz}=\frac{e_{33}^2}{C_{33}}F.$$

This response is proportional to the field, so it acts as an addition $e_{33}^2/C_{33}$ to $\epsilon_b$. It lowers $n$ by about 2.5%, or slightly less if the same response of the GaN is included. The manuscript should say that the misfit-induced piezoelectric polarisation vanishes.

**How firm is the density?**

One important uncertain input is $\sigma$, because the alloy polarisation is an interpolation between rough values for compounds with different cell areas. Changing $\sigma$ by $\mp20\%$ changes $n$ to 1.2 or $2.0\times10^{13}$ cm⁻², about 25% either way. The relative change is larger than that of $\sigma$ because the term subtracted in (1) changes little. The surface barrier is uncertain too: by (1) and (2), raising $\phi_B$ by 0.3 eV lowers $n$ by about 9%. An indium fraction higher by 0.01 lowers $\sigma$ from 3.65 to 3.28 µC/cm²; three quarters of that drop is piezoelectric. Good lattice matching thus helps to fix the charge, though it does not remove it.

Unintended donors in the barrier are left out. If spread evenly, they sit on average halfway between surface and channel, so a density $N_D$ adds roughly $N_Dd/2$ to $n$. That is about 3% for $10^{18}$ cm⁻³, and proportionally more for a less pure layer.

Several other effects are small, each taken alone. Giving every electron the heavier mass estimated at the Fermi level raises $n$ by 2%, and an exchange estimate for a gas of zero thickness raises it by 3%. Both figures are likely to be overestimates, since most electrons lie lower in energy and the real gas is spread over a few nanometres. A 1000 nm buffer with its Fermi level at midgap would take about $10^{11}$ cm⁻². Heating from 300 to 500 K at fixed $\phi_B$ changes the quantum density by 0.2%, as expected for a gas with $w$ about 18 times the thermal energy. The estimated tunnelling factor through the ideal barrier is about $6\times10^{-20}$ for the inputs used. Changing the barrier's mass by 20%, or $\phi_B$ by 0.3 eV, shifts it by about 1.5 to 2 orders of magnitude, but it stays negligible; leakage through defects is not covered. The barrier field is about 0.4 of 3 MV/cm, a rough breakdown field for GaN; AlInN, with its wider gap, is expected to withstand more. The field in the GaN right at the interface is higher, nearly 3 MV/cm. It is confined to the well, however, where the band edge changes by only about 0.5 eV. That is far less than the gap, so this field alone cannot give a carrier enough energy to create electron–hole pairs.

**Beside real transistors**

Nearly lattice-matched AlInN/GaN transistors have indium fractions near 0.18 and barriers of roughly 10 nm, so the example lies in their regime. Their electron densities are roughly 2 to $3\times10^{13}$ cm⁻², above the value found here. One assumption that many of them break is the direct AlInN/GaN contact: about 1 nm of AlN is placed between the layers.

Its effect can be estimated by replacing the lowest 1 nm of the barrier by AlN, keeping the total at 10 nm and using the alloy's permittivity, elastic and piezoelectric constants. AlN on GaN is stretched by $0.008/0.311=2.6\%$, which adds about $-5.3$ to its spontaneous $-9.0$ µC/cm². Its polarisation is then $-14.3$, lower than that of the AlInN by 7.2 µC/cm². By Gauss's law this raises the field in the AlN and gives an extra potential drop of

$$\frac{0.072\ {\rm C/m^2}\times1\ {\rm nm}}{\epsilon_b}\approx0.84\ {\rm V}.$$

The AlN band offsets cancel along the path from surface to channel. The bracket in (1) therefore becomes $0.8-0.84+w$, and solving again with (2) gives $w\approx0.55$ eV and $n\approx2.0\times10^{13}$ cm⁻², a rise of about 25%. This is close to the lower end of the range for real devices. The field in the AlN is then about 9 MV/cm, three times the rough GaN breakdown field used above. AlN has a much wider gap and is expected to withstand more than GaN, but the estimate still assumes that so thin a layer survives this field. A larger $\sigma$, or a lower $\phi_B$ after surface treatment, would raise the density further; this comparison cannot separate the two. The numerical output below lists the inputs and results for the structure without the AlN layer.

## Calculated quantities

```
INPUTS (rough typical values)
a of AlN, GaN, InN: 0.311, 0.319, 0.354 nm
P_sp of AlN, GaN, InN: -9.0, -3.4, -4.2 uC/cm2
P_sp alloy bowing: 7.0 uC/cm2
alloy e31, e33: -0.6, 1.4 C/m2; C13, C33: 105.0, 345.0 GPa
surface barrier, band offset, GaN gap: 1.6, 0.8, 3.4 eV
relative permittivity AlInN, GaN: 9.7, 10.0
electron mass: 0.2 m_e; barrier thickness: 10.0 nm
POLARISATION
lattice-matched In fraction: 0.186
P_sp of matched AlInN: -7.047 uC/cm2
misfit P_pz of matched AlInN: 0.000 uC/cm2
interface charge: 3.647 uC/cm2
interface charge / e: 2.276e+13 cm^-2
polarisation-matched In fraction: 0.288
misfit strain there: -1.356 %
P_sp there: -6.182 uC/cm2
P_pz there: 2.782 uC/cm2
ELECTRON GAS, 10 nm barrier
critical thickness: 1.88 nm
density, simple formula: 1.601e+13 cm^-2
density, Schrodinger-Poisson 300 K: 1.573e+13 cm^-2
w, simple formula: 0.459 eV
w, Schrodinger-Poisson: 0.516 eV
mean electron depth below interface: 2.13 nm
electrons inside barrier: 3.9 %
subbands below Fermi level: 2
barrier field, simple formula: 1.26 MV/cm
thickness (nm): density simple, quantum (cm^-2)
   1: 0.00e+00, 3.95e+06
   3: 5.16e+12, 4.54e+12
   5: 1.06e+13, 1.01e+13
  10: 1.60e+13, 1.57e+13
  20: 1.92e+13, 1.91e+13
quantum density, equal polarisations: 2.9e-01 cm^-2
quantum density, reversed face: 5.0e-28 cm^-2
NEGLECTED EFFECTS AND UNCERTAINTY
density if charge is times 0.8: 1.20e+13 cm^-2
density if charge is times 1.2: 2.01e+13 cm^-2
interface charge if In fraction is 0.01 higher: 3.279 uC/cm2
P_pz if In fraction is 0.01 higher: 0.276 uC/cm2
field-induced normal strain size: 0.051 %
density change, field-induced piezoelectricity: -2.5 %
mass factor from rough nonparabolicity: 1.27
density change, heavier mass: 1.9 %
exchange shift, one-subband 2D estimate: -0.092 eV
density change, exchange: 2.7 %
density lost to 1000 nm midgap buffer: 9.4e+10 cm^-2
quantum density change, 300 to 500 K: 0.2 %
Fermi energy w / kT at 300 K: 17.8
WKB tunnelling factor to surface: 5.9e-20
barrier field / rough 3 MV/cm breakdown: 0.42
```
